# Interface-Trap Conductance Peaks for Single-Level and Continuous Trap Distributions: a numerical check

```python
"""Interface-trap conductance peaks.
Result under test, with K = capture rate of an empty trap, tau = 1/K,
f = equilibrium occupancy, x = omega*tau, D = trap density per energy:
  one level : Gp/omega = Ct*(x f)/(1+(x f)^2), peak at omega*(f tau) = 1
  continuum : Gp/omega = q^2 D ln(1+x^2)/(2x), peak at x = 1.98...
Complex capacitance means Y/(i omega); its loss is minus the imaginary part.
Trap energies eps are measured from the Fermi energy in units of kT.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, iv, lambertw


def peak(func, low, high):
    """Interior maximum of func on a logarithmic axis: position, height."""
    logs = np.linspace(np.log(low), np.log(high), 41)
    values = [func(np.exp(s)) for s in logs]
    i = int(np.argmax(values))
    assert 0 < i < len(logs) - 1, "maximum is not interior"
    res = minimize_scalar(lambda s: -func(np.exp(s)), method="bounded",
                          bounds=(logs[i - 1], logs[i + 1]),
                          options={"xatol": 1e-9})
    return float(np.exp(res.x)), float(-res.fun)


def loss_single(y):
    return y / (1 + y * y)


def loss_cont(x):
    return np.log1p(x * x) / (2 * x)


def cap_cont(x):
    """Complex trap capacitance divided by q^2 D."""
    return np.log(1 + 1j * x) / (1j * x)


# Rate equation with surface potential amp*cos(omega t), in units kT/q.
# Nondegenerate carriers: capture K*exp(amp cos), constant emission K*exp(eps).
harm = np.arange(-6, 7)


def kinetic_response(x, amp, eps):
    """First harmonic of occupancy over that of the potential."""
    eps = np.atleast_1d(eps)
    capture = iv(np.abs(harm[:, None] - harm[None, :]), amp)
    matrix = (capture + np.diag(1j * harm * x))[None, :, :] \
        + np.exp(eps)[:, None, None] * np.eye(len(harm))
    rhs = np.broadcast_to(iv(np.abs(harm), amp)[None, :, None],
                          (len(eps), len(harm), 1))
    sol = np.linalg.solve(matrix, rhs)[:, :, 0]
    return 2 * sol[:, 7] / amp


eps_grid = np.linspace(-35, 35, 351)
eps_step = eps_grid[1] - eps_grid[0]


def kinetic_cap(x, amp):
    return eps_step * np.sum(kinetic_response(x, amp, eps_grid))


# ---- Peak constants and tests against the kinetic equation ----
u_peak = -2 / lambertw(-2 * np.exp(-2), 0).real - 1
x_peak = float(np.sqrt(u_peak))
h_peak = float(loss_cont(x_peak))
for x in (0.3, 2.0, 9.0):
    for eps in (-1.5, 0.0, 1.2):
        f = expit(-eps)
        formula = f * (1 - f) / (1 + 1j * x * f)
        assert abs(kinetic_response(x, 1e-3, eps)[0] / formula - 1) < 1e-5
    assert abs(kinetic_cap(x, 1e-3) / cap_cont(x) - 1) < 1e-5
    assert abs(cap_cont(x).real - np.arctan(x) / x) < 1e-12
    assert abs(-cap_cont(x).imag - loss_cont(x)) < 1e-12
x_kin, h_kin = peak(lambda x: -kinetic_cap(x, 1e-3).imag, 0.3, 15)
assert abs(x_kin - x_peak) < 1e-4 and abs(h_kin - h_peak) < 1e-6
assert abs(h_peak - x_peak / (1 + x_peak**2)) < 1e-12
for eps in (-1.5, 0.0, 1.2):
    f = expit(-eps)
    x_one, h_one = peak(
        lambda x: -kinetic_response(x, 1e-3, eps)[0].imag, 0.2, 30)
    assert abs(x_one * f - 1) < 1e-4
    assert abs(h_one / (f * (1 - f) / 2) - 1) < 1e-5

# ---- Degenerate band, energy-dependent capture, explicit band sums ----


def band_capture(eta):
    return quad(lambda e: (1 + 0.5 * e) * expit(eta - e), 0, 60,
                epsabs=1e-12, epsrel=1e-12, limit=300)[0]


def band_emission(eta, level):
    return quad(lambda e: (1 + 0.5 * e) * expit(e - eta) * np.exp(level - e),
                0, 60, epsabs=1e-12, epsrel=1e-12, limit=300)[0]


eta0, level0, d_eta = 1.5, -0.5, 1e-3
k0, e0 = band_capture(eta0), band_emission(eta0, level0)
f0 = k0 / (k0 + e0)
assert abs(f0 - expit(eta0 - level0)) < 1e-9


def net_rate(eta):
    return band_capture(eta) * (1 - f0) - band_emission(eta, level0) * f0


drive = (net_rate(eta0 + d_eta) - net_rate(eta0 - d_eta)) / (2 * d_eta)
for x in (0.5, 2.0):
    direct = drive / (1j * x * k0 + k0 + e0)
    assert abs(direct / (f0 * (1 - f0) / (1 + 1j * x * f0)) - 1) < 1e-5
capture_slope = (band_capture(eta0 + d_eta)
                 - band_capture(eta0 - d_eta)) / (2 * d_eta * k0)
assert capture_slope < 0.7  # far from the Boltzmann value 1

# ---- Which trap energy loses most, and the half-height widths ----


def loss_density(eps, x):
    f = expit(-eps)
    return x * f * f * (1 - f) / (1 + (x * f)**2)


def dominant_energy(x):
    return minimize_scalar(lambda e: -loss_density(e, x), method="bounded",
                           bounds=(-5, 5), options={"xatol": 1e-9}).x


assert abs(dominant_energy(2.0)) < 1e-5


def width_ratio(func, top):
    half = func(top) / 2
    low = brentq(lambda x: func(x) - half, 1e-3, top)
    high = brentq(lambda x: func(x) - half, top, 1e3)
    return high / low


width_one = width_ratio(loss_single, 1.0)
width_cont = width_ratio(loss_cont, x_peak)
assert width_cont > width_one

# ---- Worked example: rough MoS2 / HfO2 parameters ----
q, kb, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
temp, depth, gap = 300.0, 0.25, 1.8        # K, eV, eV
mass, valleys = 0.5, 2                     # m0, count
t_ox, eps_ox = 10.0, 16.0                  # nm, relative
d_it, c_cap = 5e12, 1e-5                   # 1/(cm2 eV), cm2/s
mobility, length = 20.0, 1.0               # cm2/Vs, um
n_single, e_single = 2e11, 0.03            # 1/cm2, eV above Fermi energy
kt = kb * temp / q
dos = 2 * valleys * mass * m0 / (2 * np.pi * hbar**2) * q * 1e-4


def density(t):
    return dos * kb * t / q * np.log1p(np.exp(-depth * q / (kb * t)))


n_s = density(temp)
tau = 1 / (c_cap * n_s)
f_peak = x_peak / (2 * np.pi * tau)
c_ox = eps_ox * sc.epsilon_0 / (t_ox * 1e-9) * 1e-4   # F/cm2
c_q = q * dos * expit(-depth / kt)                     # F/cm2
c_it = q * d_it                                        # F/cm2
f_one = expit(-e_single / kt)
c_one = q * n_single * f_one * (1 - f_one) / kt
freq_one = 1 / (2 * np.pi * f_one * tau)


def through_oxide(c_surface):
    return c_ox * c_surface / (c_ox + c_surface)


def measured_cap(x):
    return through_oxide(c_q + c_it * cap_cont(x))


omega = x_peak / tau
y_m = 1j * omega * measured_cap(x_peak)
g_m, c_m = y_m.real, y_m.imag / omega
gp_rec = omega * c_ox**2 * g_m / (g_m**2 + omega**2 * (c_ox - c_m)**2)
d_rec = gp_rec / h_peak / q
assert abs(d_rec / d_it - 1) < 1e-9
raw_cont = peak(lambda x: -measured_cap(x).imag, 0.3, 20)[0]
raw_one = peak(lambda y: -through_oxide(c_q + c_one / (1 + 1j * y)).imag,
               0.2, 20)[0]
assert abs(raw_one - (1 + c_one / (c_ox + c_q))) < 1e-5

# ---- Channel resistance, contacts at both ends ----
r_sheet = 1 / (q * n_s * mobility)


def line_factor(x, len_um):
    y_area = 1j * x / tau * measured_cap(x)
    z = 0.5 * len_um * 1e-4 * np.sqrt(r_sheet * y_area)
    return np.tanh(z) / z


def line_factor_grid(x, len_um, cells=400):
    """Finite-difference solution of the resistive channel."""
    y_area = 1j * x / tau * measured_cap(x)
    h = len_um * 1e-4 / cells
    n = cells - 1
    mat = np.diag(np.full(n, 2 + r_sheet * y_area * h * h)) \
        - np.eye(n, k=1) - np.eye(n, k=-1)
    rhs = np.zeros(n, complex)
    rhs[0] = rhs[-1] = 1
    return (np.linalg.solve(mat, rhs).sum() + 1) / cells


assert abs(line_factor(2.0, 20.0) - 1) > 0.05  # the test case is not trivial
assert abs(line_factor(2.0, 20.0) / line_factor_grid(2.0, 20.0) - 1) < 1e-3


def loss_with_line(x, len_um):
    total = measured_cap(x) * line_factor(x, len_um)
    return -(1 / (1 / total - 1 / c_ox)).imag / c_it


x_line1, h_line1 = peak(lambda x: loss_with_line(x, length), 0.7, 6)
x_line3, h_line3 = peak(lambda x: loss_with_line(x, 3 * length), 0.7, 6)

# ---- Other neglected effects ----


def loss_fluct(x, sigma):
    v = np.linspace(-8, 8, 801)
    w = np.exp(-v * v / 2)
    return np.sum(w * loss_cont(x * np.exp(-sigma * v))) / np.sum(w)


sig_a, sig_b = 0.025, 0.050                # eV
x_fa, h_fa = peak(lambda x: loss_fluct(x, sig_a / kt), 0.3, 20)
x_fb, h_fb = peak(lambda x: loss_fluct(x, sig_b / kt), 0.3, 20)
tail = 0.10                                # eV, D grows as exp(E/tail)
x_slope, h_slope = peak(lambda x: eps_step * np.sum(
    loss_density(eps_grid, x) * np.exp(eps_grid * kt / tail)), 0.3, 20)
m_ox, barrier, trap_depth = 0.2, 2.0, 0.1  # m0, eV, nm
kappa = np.sqrt(2 * m_ox * m0 * barrier * q) / hbar * 1e-9
z_nodes, z_weights = np.polynomial.legendre.leggauss(20)
z_trap = trap_depth * (z_nodes + 1) / 2
x_border, h_border = peak(lambda x: np.sum(
    z_weights / 2 * loss_cont(x * np.exp(2 * kappa * z_trap))), 0.1, 20)
ac_amp = 0.010                             # V, at the surface
x_ac, h_ac = peak(lambda x: -kinetic_cap(x, ac_amp / kt).imag, 0.3, 15)
edge = depth / kt
missing = quad(loss_density, edge, edge + 40, args=(x_peak,),
               epsabs=0)[0] / h_peak
degeneracy = 1 - n_s / (dos * kt * np.exp(-edge))
hole_ratio = np.exp(-(gap - 2 * depth) / kt)
log_tunnel = -2 * kappa * t_ox / np.log(10)
window = 0.5                               # eV of traps charged
field = q * d_it * window / (eps_ox * sc.epsilon_0 * 1e-2) * 1e-6
hot = 350.0
f_hot = x_peak * c_cap * density(hot) / (2 * np.pi)
assert missing < 1e-6 and degeneracy < 1e-3 and hole_ratio < 1e-10

print(f"Continuum peak omega*tau = {x_peak:.5f}; from kinetics {x_kin:.5f}")
print(f"Continuum peak height / (q^2 D) = {h_peak:.5f}")
print(f"D factor, 1/height = {1 / h_peak:.4f}")
print(f"Lambert W0(-2 exp(-2)) = {lambertw(-2 * np.exp(-2)).real:.5f}")
print(f"Half-height frequency ratio, single level = {width_one:.2f}")
print(f"Half-height frequency ratio, continuum = {width_cont:.2f}")
print(f"Degenerate test: d ln K/d(mu/kT) = {capture_slope:.3f}")
print(f"Inputs: T = {temp:.0f} K, Fermi depth = {depth} eV, gap = {gap} eV")
print(f"Inputs: mass = {mass} m0, valleys = {valleys}, spin factor = 2")
print(f"Inputs: oxide {t_ox:.0f} nm, relative permittivity {eps_ox:.0f}")
print(f"Inputs: D = {d_it:.1e} /(cm2 eV), capture = {c_cap:.1e} cm2/s")
print(f"Inputs: mobility = {mobility:.0f} cm2/Vs, length = {length:.0f} um")
print(f"kT = {kt * 1e3:.3f} meV")
print(f"Band density of states = {dos:.3e} /(cm2 eV)")
print(f"Electron density = {n_s:.3e} /cm2")
print(f"Capture time tau = {tau * 1e6:.1f} us")
print(f"Continuum peak frequency = {f_peak:.0f} Hz")
print(f"Oxide capacitance = {c_ox * 1e6:.4f} uF/cm2")
print(f"Quantum capacitance = {c_q * 1e6:.5f} uF/cm2")
print(f"q^2 D = {c_it * 1e6:.4f} uF/cm2")
print(f"Peak Gp/omega = {h_peak * c_it * 1e6:.4f} uF/cm2")
print(f"Measured Cm at peak = {c_m * 1e6:.4f} uF/cm2")
print(f"Measured Gm at peak = {g_m * 1e3:.4f} mS/cm2")
print(f"Recovered D = {d_rec:.4e} /(cm2 eV)")
print(f"Raw Gm/omega continuum peak: omega*tau = {raw_cont:.3f}")
print(f"Single level: N = {n_single:.1e} /cm2, {e_single} eV above Fermi")
print(f"Single level: f = {f_one:.4f}, Ct = {c_one * 1e6:.4f} uF/cm2")
print(f"Single level: f*tau = {f_one * tau * 1e6:.2f} us")
print(f"Single level: peak {freq_one:.0f} Hz, omega*tau = {1 / f_one:.3f}")
print(f"Single level: peak Gp/omega = {c_one / 2 * 1e6:.4f} uF/cm2")
print(f"Single level: raw peak omega*f*tau = {raw_one:.4f}")
print(f"Most lossy trap at peak: {dominant_energy(x_peak) * kt * 1e3:.3f}"
      " meV from Fermi energy")
print("Neglected effects: peak omega*tau, height/(q^2 D)")
print(f"  fluctuation {sig_a * 1e3:.0f} meV rms, same ac potential everywhere: {x_fa:.3f}, {h_fa:.4f}")
print(f"  fluctuation {sig_b * 1e3:.0f} meV rms, same ac potential everywhere: {x_fb:.3f}, {h_fb:.4f}")
print(f"  D slope exp(E/{tail:.2f} eV): {x_slope:.3f}, {h_slope:.4f}")
print(f"  traps 0 to {trap_depth} nm deep: {x_border:.3f}, {h_border:.4f}")
print(f"  ac surface amplitude {ac_amp * 1e3:.0f} mV: {x_ac:.3f}, {h_ac:.4f}")
print(f"  channel {length:.0f} um: {x_line1:.3f}, {h_line1:.4f}")
print(f"  channel {3 * length:.0f} um: {x_line3:.3f}, {h_line3:.4f}")
print(f"Sheet resistance = {r_sheet * 1e-6:.1f} Mohm per square")
print(f"Oxide: mass {m_ox} m0, barrier {barrier} eV, kappa {kappa:.3f} /nm")
print(f"log10 of zero-field gate tunnelling factor = {log_tunnel:.1f}")
print(f"Leakage equal to 1% of Gm = {g_m * 1e4:.3f} uS/cm2")
print(f"Oxide field from {window} eV of charged traps = {field:.3f} MV/cm")
print(f"Loss missed above band edge, fraction = {missing:.1e}")
print(f"Density error of Boltzmann statistics = {degeneracy:.1e}")
print(f"Hole/electron ratio, equal band masses = {hole_ratio:.1e}")
print(f"Continuum peak frequency at {hot:.0f} K, same depth = {f_hot:.0f} Hz")
print("success")
```

Running it gives:

```
Continuum peak omega*tau = 1.98029; from kinetics 1.98029
Continuum peak height / (q^2 D) = 0.40237
D factor, 1/height = 2.4853
Lambert W0(-2 exp(-2)) = -0.40638
Half-height frequency ratio, single level = 13.93
Half-height frequency ratio, continuum = 28.66
Degenerate test: d ln K/d(mu/kT) = 0.560
Inputs: T = 300 K, Fermi depth = 0.25 eV, gap = 1.8 eV
Inputs: mass = 0.5 m0, valleys = 2, spin factor = 2
Inputs: oxide 10 nm, relative permittivity 16
Inputs: D = 5.0e+12 /(cm2 eV), capture = 1.0e-05 cm2/s
Inputs: mobility = 20 cm2/Vs, length = 1 um
kT = 25.852 meV
Band density of states = 4.177e+14 /(cm2 eV)
Electron density = 6.817e+08 /cm2
Capture time tau = 146.7 us
Continuum peak frequency = 2148 Hz
Oxide capacitance = 1.4167 uF/cm2
Quantum capacitance = 0.00422 uF/cm2
q^2 D = 0.8011 uF/cm2
Peak Gp/omega = 0.3223 uF/cm2
Measured Cm at peak = 0.3729 uF/cm2
Measured Gm at peak = 2.4323 mS/cm2
Recovered D = 5.0000e+12 /(cm2 eV)
Raw Gm/omega continuum peak: omega*tau = 3.488
Single level: N = 2.0e+11 /cm2, 0.03 eV above Fermi
Single level: f = 0.2386, Ct = 0.2252 uF/cm2
Single level: f*tau = 35.00 us
Single level: peak 4547 Hz, omega*tau = 4.191
Single level: peak Gp/omega = 0.1126 uF/cm2
Single level: raw peak omega*f*tau = 1.1585
Most lossy trap at peak: -0.170 meV from Fermi energy
Neglected effects: peak omega*tau, height/(q^2 D)
  fluctuation 25 meV rms, same ac potential everywhere: 2.213, 0.3293
  fluctuation 50 meV rms, same ac potential everywhere: 2.416, 0.2418
  D slope exp(E/0.10 eV): 2.699, 0.4008
  traps 0 to 0.1 nm deep: 1.445, 0.3983
  ac surface amplitude 10 mV: 2.017, 0.3971
  channel 1 um: 1.972, 0.4030
  channel 3 um: 1.907, 0.4078
Sheet resistance = 457.8 Mohm per square
Oxide: mass 0.2 m0, barrier 2.0 eV, kappa 3.240 /nm
log10 of zero-field gate tunnelling factor = -28.1
Leakage equal to 1% of Gm = 24.323 uS/cm2
Oxide field from 0.5 eV of charged traps = 0.283 MV/cm
Loss missed above band edge, fraction = 9.8e-09
Density error of Boltzmann statistics = 3.2e-05
Hole/electron ratio, equal band masses = 1.4e-22
Continuum peak frequency at 350 K, same depth = 9977 Hz
success
```
